## Question

I am trying to understand why relativity matters for the chemistry of gold. The explanation I was given goes like this. Gold has $Z=79$, the speed of an electron is about $Z\alpha c\approx 0.58\,c$, so its mass goes up by the factor $1/\sqrt{1-(Z\alpha)^2}\approx 1.22$, and the orbitals shrink accordingly. The 6s orbital shrinks too, and that changes the chemistry.

But the 6s electron is the outermost one. It sees a nucleus screened by 78 other electrons, and a few electronvolts are enough to remove it. That does not sound like something moving at half the speed of light. If it is in fact slow, why should relativity change its energy at all? How fast does this electron move, and where does the relativistic effect come from?

## Answer

The figure $0.58\,c$ belongs to the 1s electron. For a single electron in the field of a charge $Z$, nonrelativistic theory gives a 1s kinetic energy of $Z^2/2$ in atomic units. Hence $\langle p^2\rangle=Z^2$, and the root-mean-square speed is $Z$, or $Z/c=79/137.036=0.5765$ in units of $c$. Nothing in this argument concerns 6s, whose speed has to be found separately.

I use atomic units, in which $c=1/\alpha=137.036$, and leave the rest energy out of all energies. The numbers come from a self-consistent calculation of a free, spherical gold atom (5d$^{10}$6s$^1$) with the Dirac–Kohn–Sham equations, local exchange and a point nucleus. Correlation, relativistic corrections to exchange, the Breit interaction, quantum electrodynamic effects and spin polarization are left out. "The 6s electron" means the 6s orbital of this model.

### What "speed" can mean here

The average velocity vector of a bound stationary state is zero, so a mean speed needs another definition. The Dirac velocity operator does not supply one: its component along any axis is $c\alpha_i$, and since $\alpha_i^2=1$, its eigenvalues are $\pm c$ for any electron, fast or slow.

Momentum does distinguish fast from slow. A free electron has total energy $E=\sqrt{c^4+p^2c^2}$, and its speed is

$$
v=\frac{dE}{dp}=\frac{pc^2}{E}=\frac{p}{\sqrt{1+p^2/c^2}} .
$$

I assign this speed to each momentum found in the orbital. An s orbital of the Dirac equation has a large radial component $P(r)$ with angular momentum $l=0$ and a small one $Q(r)$ with $l=1$, normalized by $\int_0^\infty(P^2+Q^2)\,dr=1$. To Fourier transform $(P/r)Y_{lm}$, expand the plane wave:

$$
e^{-i\mathbf p\cdot\mathbf r}=4\pi\sum_{lm}(-i)^l j_l(pr)\,Y_{lm}(\hat{\mathbf p})\,Y^*_{lm}(\hat{\mathbf r}).
$$

The angular integral keeps one term. The prefactor is $4\pi/(2\pi)^{3/2}=\sqrt{2/\pi}$, and the volume element $r^2dr$ times $P/r$ gives $rP\,dr$. Multiplying by $p$, so that the squared amplitude is a density per unit $p$, leaves

$$
\Phi_P(p)=\sqrt{\tfrac2\pi}\int_0^\infty pr\,j_0(pr)\,P\,dr,\qquad
\Phi_Q(p)=\sqrt{\tfrac2\pi}\int_0^\infty pr\,j_1(pr)\,Q\,dr ,
$$

up to phases. The momentum distribution is $n(p)=\Phi_P^2+\Phi_Q^2$, and the mean speed is $\langle v\rangle=\int_0^\infty v(p)\,n(p)\,dp$.

For gold this gives:

- 6s mean speed $0.0061\,c$, median $0.0033\,c$, root mean square $0.0146\,c$;
- 1s mean speed $0.46\,c$.

So the 6s electron moves on average at about 0.6 % of the speed of light. The three 6s values differ because the distribution has a long, thin tail. The probability of a speed above $0.1\,c$ is 0.225 %, and above $0.5\,c$ it is 0.010 %. Yet the part above $0.1\,c$ carries 67 % of $\langle p^2\rangle$.

### Where the fast part sits

For a state of energy $\varepsilon$ in a potential $V(r)$, classical energy conservation reads $c^2+\varepsilon=\gamma c^2+V$. With

$$
k(r)=\frac{\varepsilon-V(r)}{c^2}
$$

this is $\gamma=1+k$. Since $\gamma=1/\sqrt{1-v^2/c^2}$, the local speed is

$$
\frac vc=\sqrt{1-\frac1{\gamma^2}}=\frac{\sqrt{\gamma^2-1}}{\gamma}=\frac{\sqrt{k(2+k)}}{1+k}.
$$

This is a semiclassical quantity, because a quantum state has no definite momentum at a definite place. Here it is beside the probability of finding the 6s electron inside each radius:

| $r$ (bohr) | local speed ($c$) | probability inside (%) |
|---|---|---|
| 0.0127 ($=1/Z$) | 0.64 | 0.0040 |
| 0.10 | 0.22 | 0.038 |
| 0.50 | 0.056 | 0.64 |
| 1.0 | 0.025 | 3.5 |
| 2.0 | 0.008 | 20 |
| 3.0 | 0.003 | 61 |

The same electron is fast near the nucleus and slow where it is usually found. For a point nucleus $V\to-\infty$ as $r\to0$, so $k\to\infty$ and the local speed approaches $c$, but in a region of vanishing probability.

The local speed falls to $0.1\,c$ at $R=0.28$ bohr. The probability inside $R$ is 0.235 %, close to the 0.225 % found from the momentum distribution. At $0.5\,c$ the two disagree by a factor of two: 0.0052 % inside the corresponding radius of 0.0236 bohr, against 0.010 % from momentum. A local momentum is meaningful if $pr\gg1$. With $p=v/\sqrt{1-v^2/c^2}$, the product $pr$ is $13.8\times0.28=3.9$ at the first radius and $79.1\times0.0236=1.9$ at the second. The condition is met only moderately in the first case and poorly in the second, so the local picture should not be pressed there.

### Why the visits are short

In a stationary state, "fraction of time" means probability. A classical estimate shows why it is small. An electron without angular momentum moves in and out along a line through the nucleus, and crosses $dr$ in the time $dr/v$. Inward and outward passes take equal times, so the fraction of time spent inside $R$ is

$$
f(R)=\frac{\int_0^R dr/v}{\int_0^{r_t}dr/v},
$$

where $r_t=3.48$ bohr is the turning point, $V(r_t)=\varepsilon$. The result is 0.249 %, near the quantum value of 0.235 %.

At constant speed the fraction would be $R/r_t=0.28/3.48=8.0\,\%$. The actual fraction is $8.0/0.249\approx32$ times smaller, because the electron crosses the core about 32 times faster than it crosses its whole path (path length divided by travel time in both cases). High speed and rare presence go together.

### Why a rare visit still matters

It is tempting to conclude that an electron this slow has no relativistic effects worth mentioning. To see why that fails, start from the radial Dirac equations. For s states $\kappa=-1$, and with $D=d/dr+\kappa/r$ they read

$$
(\varepsilon-V)P=c\,D^\dagger Q,\qquad
(\varepsilon-V+2c^2)\,Q=c\,DP,\qquad
D^\dagger=-\frac{d}{dr}+\frac{\kappa}{r}.
$$

Define $M=1+(\varepsilon-V)/(2c^2)$. The bracket in the second equation is then $2c^2M$, so $Q=DP/(2cM)$. Inserting this in the first equation gives

$$
D^\dagger\frac{1}{2M}DP+VP=\varepsilon P .
$$

For $c\to\infty$, $M\to1$. For $\kappa=-1$,

$$
D^\dagger DP=-\Big(\frac{d}{dr}+\frac1r\Big)\Big(P'-\frac Pr\Big)
=-P''+\frac{P'}r-\frac P{r^2}-\frac{P'}r+\frac P{r^2}=-P'' ,
$$

which leaves the Schrödinger equation $-\tfrac12P''+VP=\varepsilon P$. In this form, relativity enters the equation for $P$ through the departure of $M$ from 1.

Now compare the relativistic solution $(\varepsilon,P)$ with the nonrelativistic one $(\varepsilon_0,P_0)$ in the same potential. Multiply the relativistic equation by $P_0$, the nonrelativistic one by $P$, and integrate. Integration by parts moves $D^\dagger$ onto the other factor as $D$; the boundary terms vanish because the products go to zero at both ends. Thus

$$
\varepsilon\!\int\!P_0P\,dr=\int\frac{DP_0\,DP}{2M}\,dr+\int\!P_0VP\,dr,
$$

$$
\varepsilon_0\!\int\!P_0P\,dr=\int\frac{DP_0\,DP}{2}\,dr+\int\!P_0VP\,dr .
$$

Subtract, and use

$$
\frac1{2M}-\frac12=\frac{1-M}{2M}=-\frac{\varepsilon-V}{4c^2M}
$$

to obtain

$$
\varepsilon-\varepsilon_0=-\frac{1}{4c^2}\,
\frac{\int\frac{\varepsilon-V}{M}\,DP_0\,DP\,dr}{\int P_0P\,dr}.
$$

No approximation has been made so far. To leading order in $1/c^2$, set $P=P_0$, $\varepsilon=\varepsilon_0$ and $M=1$ on the right, with $\int P_0^2dr=1$:

$$
\Delta\varepsilon_1=-\frac1{4c^2}\int_0^\infty(\varepsilon_0-V)\,(DP_0)^2\,dr .
$$

The factor $\tfrac12(DP_0)^2$ is a kinetic-energy density: its integral is the kinetic energy. It is multiplied by $\varepsilon_0-V$, the local kinetic energy. The shift is therefore governed by something like the average of the square of the kinetic energy, which can be large when the average of the kinetic energy is modest. Inside the turning point $\varepsilon_0-V>0$, so that region lowers the level.

The numbers show how much this matters. Suppose the electron always moved at its root-mean-square speed, $0.0146\times137.036=2.0$ atomic units. Its kinetic energy would be $T=2.0^2/2=2.0$ hartree everywhere. Putting $\varepsilon_0-V=T$ and $\int(DP_0)^2dr=2T$ in the formula would give

$$
-\frac{T^2}{2c^2}=-\frac{4.0}{2\times137.036^2}\approx-1.1\times10^{-4}\ \text{hartree}.
$$

The actual first-order shift is $-0.061$ hartree, more than 500 times larger. The mean speed is thus the wrong quantity from which to judge relativistic effects.

First order is not enough for gold, however. The full shift in the same potential is $-0.089$ hartree, about 1.5 times the first-order value. The formula before the approximation tells us where the excess comes from. Replacing $\varepsilon_0-V$ by $(\varepsilon-V)/M$ makes the lowering smaller, since $\varepsilon<\varepsilon_0$ and, inside the turning point, $M>1$. The increase must therefore come from the change of the orbital from $P_0$ to $P$. If $c$ is made eight times larger, the full shift agrees with first order to 0.5 %, as it should when relativity is weak.

### Switching relativity on in one region

The origin of the shift can be tested without perturbation theory. Keep the nonrelativistic potential fixed, and use the Dirac form of $M$ in one region while setting $M=1$ elsewhere. With the boundary at $R=0.28$ bohr, the 6s shift, as a share of the full shift in that potential, is

- 99.4 % with relativity inside $R$ only;
- 0.3 % with relativity outside $R$ only.

The first-order shifts of the two regions would add up to the first-order total, because an integral can be split. The full shifts need not add in this way.

So a region that holds about 0.2 % of the 6s probability produces nearly all of this energy shift. The rest of the orbital responds because it is one connected wave. At $R$ the local kinetic energy is $(\gamma-1)c^2\approx95$ hartree, so $M-1=95/(2c^2)\approx0.0025$, and farther out it is smaller still. Outside $R$ the orbital therefore obeys the Schrödinger equation very nearly. What has changed is the slope and value with which the wave leaves the core, and a different energy is needed to join it to a decaying tail.

### Direct and indirect effects, and the contraction

So far the potential was held fixed, which defines the direct effect. In a real atom all orbitals change, and with them the potential. The 6s energies are:

- nonrelativistic: $-0.1285$ hartree;
- Dirac equation in the nonrelativistic potential: $-0.2176$ hartree;
- Dirac equation, self-consistent: $-0.1863$ hartree.

The direct shift is $-0.2176+0.1285=-0.0891$ hartree ($-2.43$ eV). The total shift is $-0.1863+0.1285=-0.0578$ hartree ($-1.57$ eV). The difference, $+0.0313$ hartree, is the indirect effect: the relaxed potential binds 6s less strongly and cancels about a third of the direct lowering. I have not separated the contributions of individual shells to it. The division also depends on the starting point; taking the relativistic potential as the fixed one would in general give somewhat different parts with the same total.

The mean radius of 6s falls from 3.42 to 2.90 bohr, a contraction of 15 %. The tail of the orbital also shortens, as the energies show. Far out, where $V$ is negligible in this model, the orbital decays nearly as $e^{-\sqrt{-2\varepsilon}\,r}$. The decay constant rises from $\sqrt{2\times0.1285}=0.507$ to $\sqrt{2\times0.1863}=0.610$ per bohr, so the decay length becomes 17 % shorter. This does not fix the mean radius, which lies inside the turning point, where this asymptotic form does not hold; the 15 % comes from the computed orbitals, and its closeness to 17 % is not derived here.

This brings us back to the argument in your question. A mass factor of 1.22 would suggest a contraction of $1-1/1.22\approx18\,\%$, not far from 15 %. That agreement is no support for the argument, which gives 6s the speed of 1s. With the mean speed of 6s itself, the mass factor would be $1+\tfrac12(0.0061)^2\approx1.00002$, and the predicted contraction would be negligible. One choice of speed is wrong for this electron, and the other misses the core, where the effect arises.

Your doubt was therefore justified: the 6s electron is slow nearly all the time. Relativity changes its energy because its wave reaches into the core, where the local speed is high. The energies above are orbital energies of an approximate functional, not measured ionization energies, and their later digits would change with the functional. The accompanying program checks the solver against known one-electron results and tests the first-order shift formula, with $c$ made eight times larger, and the regional origin of the shift.

## Output of the numerical check

The Python program itself is not reproduced here. It printed:

```
Nuclear charge Z: 79
Speed of light c: 137.036 a.u.
Z/c: 0.5765
Largest relative error, hydrogen-like levels: 1.6e-05
Virial ratio E/T, nonrelativistic gold: -1.0000000
6s mean speed: 0.0061 c
6s median speed: 0.0033 c
6s rms speed: 0.0146 c
1s mean speed: 0.462 c
6s probability of speed above 0.1 c: 0.225 %
6s probability of speed above 0.5 c: 0.0100 %
Share of 6s <p^2> from speeds above 0.1 c: 67.1 %
Radius where local speed is 0.1 c: 0.2797 bohr
Radius where local speed is 0.5 c: 0.02357 bohr
6s probability inside the 0.1 c radius: 0.235 %
6s probability inside the 0.5 c radius: 0.00517 %
Classical turning radius of 6s: 3.479 bohr
Classical time fraction inside 0.1 c radius: 0.249 %
Radius (bohr), local speed (c), 6s probability inside (%):
  0.0127  0.6435  0.0040
  0.1000  0.2228  0.0377
  0.5000  0.0558  0.6435
  1.0000  0.0246  3.5172
  2.0000  0.0084  20.1125
  3.0000  0.0031  60.5396
6s energy, nonrelativistic: -0.12845 hartree
6s energy, Dirac in nonrel. potential: -0.21759 hartree
6s energy, Dirac self-consistent: -0.18626 hartree
Direct shift: -0.08914 hartree = -2.426 eV
Total shift: -0.05781 hartree = -1.573 eV
Indirect remainder: 0.03134 hartree
First-order direct shift: -0.06073 hartree
Shift at 8 c times 64, over first order: 1.0052
Direct shift, relativity only inside: 99.4 %
Direct shift, relativity only outside: 0.3 %
6s mean radius, nonrelativistic: 3.418 bohr
6s mean radius, Dirac: 2.896 bohr
6s contraction: 15.3 %
PASS
```
